# Why Negative Hessian Counts Depend on Coordinates Away from Stationary Points: verification in Python

```python
# RESULT UNDER TEST
# For x = x(q), the Hessian of one and the same energy V in the coordinates q is
#     Hq = J^T H J + sum_i g_i * (second derivatives of x_i with respect to q),
# g, H = Cartesian gradient and Hessian, J = dx/dq. The gradient term can change
# the number of negative eigenvalues unless g = 0 or the map is linear.
# Example: planar NH3. r = N-H length, theta = angle of N-H to the threefold axis,
# rho = r sin(theta), z = r cos(theta); W(r, theta) = V(rho, z).
# Internal work is in atomic units; printed values are in eV and angstrom.
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, m_e, m_p
from scipy.optimize import brentq
from pyscf import gto, scf, mp

ANG = physical_constants['Bohr radius'][0] * 1e10
EV = physical_constants['Hartree energy in eV'][0]
PHI = np.array([0.0, 2 * np.pi / 3, 4 * np.pi / 3])
PLANAR = np.pi / 2


def positions(r, theta):
    hyd = [[r * np.sin(theta) * np.cos(p), r * np.sin(theta) * np.sin(p),
            r * np.cos(theta)] for p in PHI]
    return np.array([[0.0, 0.0, 0.0]] + hyd)


def run_scf(r, theta, basis='6-31g**'):
    atoms = [(s, tuple(x)) for s, x in zip('NHHH', positions(r, theta))]
    mol = gto.M(atom=atoms, unit='Bohr', basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-7
    mf.kernel()
    assert mf.converged
    return mf


def energy_hf(r, theta):
    return run_scf(r, theta).e_tot


def energy_mp2(r, theta):
    mf = run_scf(r, theta, 'aug-cc-pvdz')
    return mf.e_tot + mp.MP2(mf).kernel()[0]


def cart_gradient(mf):
    grad = mf.nuc_grad_method()
    grad.verbose = 0
    return grad.kernel().ravel()


def cart_hessian(mf):
    hess = mf.Hessian()
    hess.verbose = 0
    h = hess.kernel().transpose(0, 2, 1, 3).reshape(12, 12)
    return 0.5 * (h + h.T)


def inertia(matrix, zero=1e-3):
    w = np.linalg.eigvalsh(matrix)
    return (int(np.sum(w < -zero)), int(np.sum(abs(w) <= zero)),
            int(np.sum(w > zero)))


# ---------- symbolic tests ----------
R, T, P = sp.symbols('r theta phi', positive=True)
sph = sp.Matrix([R * sp.sin(T) * sp.cos(P), R * sp.sin(T) * sp.sin(P),
                 R * sp.cos(T)])
sph_first = sp.lambdify((R, T, P), sph.jacobian([R, T, P]), 'numpy')
sph_second = [sp.lambdify((R, T, P), sp.hessian(c, (R, T, P)), 'numpy')
              for c in sph]

# Christoffel correction, with the symbols computed from the metric alone
X, Y = sp.symbols('x y')
trial = X**3 + 2 * X * Y**2 - Y**3 + X * Y + 3 * X
polar = {X: R * sp.sin(T), Y: R * sp.cos(T)}
q2 = (R, T)
J2 = sp.Matrix([polar[X], polar[Y]]).jacobian(q2)
metric = sp.simplify(J2.T * J2)
inverse = metric.inv()
trial_q = trial.subs(polar, simultaneous=True)
covariant = sp.hessian(trial_q, q2)
for a in range(2):
    for b in range(2):
        for c in range(2):
            gamma = sum(inverse[c, d] * (sp.diff(metric[d, a], q2[b])
                        + sp.diff(metric[d, b], q2[a])
                        - sp.diff(metric[a, b], q2[d])) for d in range(2)) / 2
            covariant[a, b] -= gamma * sp.diff(trial_q, q2[c])
tensor = J2.T * sp.hessian(trial, (X, Y)).subs(polar, simultaneous=True) * J2
assert sp.simplify(covariant - tensor) == sp.zeros(2, 2)

# Every count can be produced at a point where the gradient is not zero
Z = sp.symbols('z')
xyz = (X, Y, Z)
model = X**2 + 2 * Y**2 - Z**2 + X * Y * Z + X
point = dict(zip(xyz, (1, 1, 2)))
g3 = sp.Matrix([sp.diff(model, v) for v in xyz]).subs(point)
H3 = sp.hessian(model, xyz).subs(point)
s = sp.Matrix(sp.symbols('s1 s2 s3'))
made_counts = []
for wanted in range(4):
    target = sp.diag(*[-1 if i < wanted else 1 for i in range(3)])
    bend = (s.T * (target - H3) * s)[0] / (2 * g3.dot(g3))
    new_x = [point[v] + s[i] + g3[i] * bend for i, v in enumerate(xyz)]
    composed = model.subs(dict(zip(xyz, new_x)), simultaneous=True)
    direct = sp.hessian(composed, list(s)).subs({v: 0 for v in s})
    made_counts.append(inertia(np.array(direct, dtype=float))[0])
assert made_counts == [0, 1, 2, 3]
original_count = inertia(np.array(H3, dtype=float))[0]

# Safe region: a correction smaller than the smallest |eigenvalue| is harmless
rng = np.random.default_rng(4)
safe = unsafe_changed = 0
for _ in range(3000):
    A, C = rng.normal(size=(2, 3, 3))
    A, C = A + A.T, 0.3 * (C + C.T)
    same = (np.sum(np.linalg.eigvalsh(A) < 0)
            == np.sum(np.linalg.eigvalsh(A + C) < 0))
    if np.linalg.norm(C, 2) < np.min(abs(np.linalg.eigvalsh(A))):
        safe += 1
        assert same
    else:
        unsafe_changed += int(not same)
assert safe > 100 and unsafe_changed > 100

# ---------- ammonia ----------
U_R = np.zeros(12)
U_R[[3, 6, 9]] = 1.0       # all bond lengths together
U_T = np.zeros(12)
U_T[[4, 7, 10]] = 1.0      # all polar angles together
U_Z = np.zeros(12)
U_Z[[5, 8, 11]] = 1.0      # all hydrogens along z, nitrogen fixed


def analyse(r, theta):
    """Cartesian data and the transformed Hessian from the derived law."""
    mf = run_scf(r, theta)
    g, H = cart_gradient(mf), cart_hessian(mf)
    J, bend = np.zeros((12, 12)), np.zeros((12, 12))
    J[:3, :3] = np.eye(3)
    for i, p in enumerate(PHI):
        k = slice(3 + 3 * i, 6 + 3 * i)
        J[k, :3] = np.eye(3)
        J[k, k] = sph_first(r, theta, p)
        bend[k, k] = sum(g[k][c] * np.array(sph_second[c](r, theta, p))
                         for c in range(3))
    return dict(r=r, E=mf.e_tot, H=H, Hq=J.T @ H @ J + bend, bend=bend,
                Wr=(J.T @ g) @ U_R, mass=mf.mol.atom_mass_list())


def radial_slope(r):
    g = cart_gradient(run_scf(r, PLANAR)).reshape(4, 3)
    return float(np.sum(g[1:] * positions(1.0, PLANAR)[1:]))


r_saddle = brentq(radial_slope, 0.94 / ANG, 1.06 / ANG, xtol=1e-7)
STRETCH, SQUEEZE = 0.12, -0.05
saddle = analyse(r_saddle, PLANAR)
long_ = analyse(r_saddle + STRETCH / ANG, PLANAR)
short = analyse(r_saddle + SQUEEZE / ANG, PLANAR)

assert inertia(saddle['H']) == inertia(saddle['Hq']) == (1, 6, 5)
assert inertia(long_['H'])[0] == 0 and inertia(long_['Hq'])[0] == 1
assert inertia(short['H'])[0] == 4 and inertia(short['Hq'])[0] == 1

# Linear mass weighting leaves the count alone
w = 1 / np.sqrt(np.repeat(long_['mass'], 3))
mass_count = inertia(long_['H'] * np.outer(w, w))
assert mass_count == inertia(long_['H'])

# Curvature along overall rotations is W_r / (3 r)
for d in (long_, short):
    xyz_now = positions(d['r'], PLANAR)
    for axis in np.eye(3):
        t = np.cross(axis, xyz_now).ravel()
        assert abs(t @ d['H'] @ t / (t @ t) - d['Wr'] / (3 * d['r'])) < 2e-4

# Direct angular curvature from energies, against the law and the planar formula
STEP = 0.01


def direct_Wtt(r):
    return 2 * (energy_hf(r, PLANAR + STEP) - energy_hf(r, PLANAR)) / STEP**2


for d in (saddle, long_, short):
    d['Wtt'] = direct_Wtt(d['r'])
    d['Vzz'] = U_Z @ d['H'] @ U_Z
    assert abs(d['Wtt'] - U_T @ d['Hq'] @ U_T) < 1e-3
    assert abs(d['Vzz'] - d['Wtt'] / d['r']**2 - d['Wr'] / d['r']) < 5e-4

# Off-plane geometry: all entries of the (r, theta) Hessian from energies
r0, t0 = long_['r'], np.radians(80.0)
off = analyse(r0, t0)
E = {(i, j): energy_hf(r0 + i * STEP, t0 + j * STEP)
     for i in (-1, 0, 1) for j in (-1, 0, 1)}
direct_off = np.array([E[1, 0] - 2 * E[0, 0] + E[-1, 0],
                       (E[1, 1] - E[1, -1] - E[-1, 1] + E[-1, -1]) / 4,
                       E[0, 1] - 2 * E[0, 0] + E[0, -1]]) / STEP**2
law_off = np.array([U_R @ off['Hq'] @ U_R, U_R @ off['Hq'] @ U_T,
                    U_T @ off['Hq'] @ U_T])
bend_off = np.array([U_R @ off['bend'] @ U_R, U_R @ off['bend'] @ U_T,
                     U_T @ off['bend'] @ U_T])
assert np.max(abs(direct_off - law_off)) < 1e-3   # finite-difference error
assert np.max(abs(bend_off)) > 0.05               # the tested term is not small


def critical_stretch(energy):
    """Planar minimum along r and the radius where V_zz = 0, from energies."""
    radii = np.array([0.96, 1.02, 1.08, 1.14, 1.20]) / ANG
    dz = 0.02 / ANG
    flat = np.array([energy(r, PLANAR) for r in radii])
    bent = np.array([energy(np.hypot(r, dz), np.arctan2(r, dz))
                     for r in radii])
    mid = radii[2]
    e_fit = np.polyfit(radii - mid, flat - flat[2], 4)
    c_fit = np.polyfit(radii - mid, 2 * (bent - flat) / dz**2, 4)
    lo, hi = radii[0] - mid, radii[-1] - mid
    r_min = brentq(lambda u: np.polyval(np.polyder(e_fit), u), lo, 0.0)
    r_zero = brentq(lambda u: np.polyval(c_fit, u), lo, hi)
    return r_min + mid, r_zero + mid


r_fit, r_cross = critical_stretch(energy_hf)
assert abs(r_fit - r_saddle) * ANG < 2e-3         # interpolation error
cross_Wtt, cross_Wr = direct_Wtt(r_cross), radial_slope(r_cross)
assert abs(cross_Wtt + r_cross * cross_Wr) < 5e-3  # interpolation error
stretch_hf = (r_cross - r_saddle) * ANG
cost = (energy_hf(r_cross, PLANAR) - saddle['E']) * EV
r_mp2, r_cross_mp2 = critical_stretch(energy_mp2)
stretch_mp2 = (r_cross_mp2 - r_mp2) * ANG

Wrr = U_R @ saddle['Hq'] @ U_R
harmonic = -saddle['Wtt'] / (r_saddle * Wrr) * ANG
breathing_mass = 3 * (m_p / m_e + 1)
omega = np.sqrt(Wrr / breathing_mass)
width = np.sqrt(1 / (2 * breathing_mass * omega)) * ANG

# ---------- printed numbers ----------
print('Planar NH3, RHF/6-31G**; counts are (negative, zero, positive)')
print(f'Zero threshold for counts: {1e-3:.3f} atomic units')
print(f'Saddle N-H length: {r_saddle * ANG:.4f} angstrom')
for name, d in (('saddle', saddle), ('stretched', long_),
                ('compressed', short)):
    print(f'[{name}] N-H length: {d["r"] * ANG:.4f} angstrom')
    print(f'  change of length: {(d["r"] - r_saddle) * ANG:+.2f} angstrom')
    print(f'  energy above saddle: {(d["E"] - saddle["E"]) * EV:.3f} eV')
    print(f'  W_r: {d["Wr"] * EV / ANG + 0.0:.3f} eV/angstrom')
    print(f'  W_thetatheta: {d["Wtt"] * EV:.3f} eV/rad^2')
    print(f'  W_thetatheta/r^2: {d["Wtt"] / d["r"]**2 * EV / ANG**2:.3f}'
          ' eV/angstrom^2')
    print(f'  W_r/r: {d["Wr"] / d["r"] * EV / ANG**2:.3f} eV/angstrom^2')
    print(f'  V_zz (Cartesian): {d["Vzz"] * EV / ANG**2:.3f} eV/angstrom^2')
    print(f'  rotation curvature W_r/(3r): '
          f'{d["Wr"] / (3 * d["r"]) * EV / ANG**2:.3f} eV/angstrom^2')
    print(f'  Cartesian count: {inertia(d["H"])}')
    print(f'  spherical-coordinate count: {inertia(d["Hq"])}')
print(f'Stretched, mass-weighted Cartesian count: {mass_count}')
print('Off-plane test: stretched length, theta = 80 degrees')
print(f'  W_thetatheta from energies: {direct_off[2] * EV:.3f} eV/rad^2')
print(f'  W_thetatheta from the law: {law_off[2] * EV:.3f} eV/rad^2')
print(f'  gradient term in it: {bend_off[2] * EV:.3f} eV/rad^2')
print(f'Critical stretch, RHF: {stretch_hf:.3f} angstrom')
print(f'Energy cost of critical stretch, RHF: {cost:.3f} eV')
print(f'W_rr at saddle: {Wrr * EV / ANG**2:.1f} eV/angstrom^2')
print(f'Harmonic estimate of critical stretch: {harmonic:.3f} angstrom')
print(f'Critical stretch, MP2/aug-cc-pVDZ: {stretch_mp2:.3f} angstrom')
print(f'Planar N-H length, MP2/aug-cc-pVDZ: {r_mp2 * ANG:.3f} angstrom')
print(f'Zero-point rms width of breathing stretch: {width:.3f} angstrom')
print(f'Model point: original negative count {original_count},'
      f' counts produced {made_counts}')
print(f'Random matrices: {safe} safe cases, none changed;'
      f' {unsafe_changed} others changed')
print('ALL CHECKS PASSED')
```

Printed output:

```
Planar NH3, RHF/6-31G**; counts are (negative, zero, positive)
Zero threshold for counts: 0.001 atomic units
Saddle N-H length: 0.9866 angstrom
[saddle] N-H length: 0.9866 angstrom
  change of length: +0.00 angstrom
  energy above saddle: 0.000 eV
  W_r: 0.000 eV/angstrom
  W_thetatheta: -7.349 eV/rad^2
  W_thetatheta/r^2: -7.551 eV/angstrom^2
  W_r/r: 0.000 eV/angstrom^2
  V_zz (Cartesian): -7.554 eV/angstrom^2
  rotation curvature W_r/(3r): 0.000 eV/angstrom^2
  Cartesian count: (1, 6, 5)
  spherical-coordinate count: (1, 6, 5)
[stretched] N-H length: 1.1066 angstrom
  change of length: +0.12 angstrom
  energy above saddle: 0.929 eV
  W_r: 13.685 eV/angstrom
  W_thetatheta: -12.431 eV/rad^2
  W_thetatheta/r^2: -10.152 eV/angstrom^2
  W_r/r: 12.367 eV/angstrom^2
  V_zz (Cartesian): 2.211 eV/angstrom^2
  rotation curvature W_r/(3r): 4.122 eV/angstrom^2
  Cartesian count: (0, 3, 9)
  spherical-coordinate count: (1, 6, 5)
[compressed] N-H length: 0.9366 angstrom
  change of length: -0.05 angstrom
  energy above saddle: 0.228 eV
  W_r: -9.629 eV/angstrom
  W_thetatheta: -5.459 eV/rad^2
  W_thetatheta/r^2: -6.223 eV/angstrom^2
  W_r/r: -10.281 eV/angstrom^2
  V_zz (Cartesian): -16.508 eV/angstrom^2
  rotation curvature W_r/(3r): -3.427 eV/angstrom^2
  Cartesian count: (4, 3, 5)
  spherical-coordinate count: (1, 6, 5)
Stretched, mass-weighted Cartesian count: (0, 3, 9)
Off-plane test: stretched length, theta = 80 degrees
  W_thetatheta from energies: -4.888 eV/rad^2
  W_thetatheta from the law: -4.890 eV/rad^2
  gradient term in it: -14.437 eV/rad^2
Critical stretch, RHF: 0.076 angstrom
Energy cost of critical stretch, RHF: 0.402 eV
W_rr at saddle: 164.1 eV/angstrom^2
Harmonic estimate of critical stretch: 0.045 angstrom
Critical stretch, MP2/aug-cc-pVDZ: 0.070 angstrom
Planar N-H length, MP2/aug-cc-pVDZ: 1.003 angstrom
Zero-point rms width of breathing stretch: 0.038 angstrom
Model point: original negative count 1, counts produced [0, 1, 2, 3]
Random matrices: 867 safe cases, none changed; 511 others changed
ALL CHECKS PASSED
```
